# A mapped Fourier grid for near-threshold levels of a long-range well: a program that tests the result

```python
"""Mapped Fourier grid for a long-range well, tested near threshold.

Result under test: with a step s(r) = beta*pi/p_env(r), where
p_env = sqrt(2 mu (E_floor - V_env)), the number of grid intervals is
(phase-space area)/(2 pi beta), and the mapped Hamiltonian
  H = J^-1 K J^-1/(2 mu) + V + W,   J = dr/dx = pi/p_env,
reproduces the levels of V = C6*(sigma^6/r^12 - 1/r^6) up to threshold
once beta is small enough; beta < 1 alone does not fix the accuracy.
K is the matrix of -d^2/dx^2 in sine (or periodic Fourier) functions and
W is the exact extra potential produced by the change of variable.
Algebra is in atomic units; printed values are in eV and angstrom.
"""
import os
for _name in ("OPENBLAS_NUM_THREADS", "OMP_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[_name] = "1"   # one core: competing threads only cost time
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh, lu_factor, lu_solve
from scipy.special import beta as beta_function

EV = const.physical_constants["Hartree energy in eV"][0]
ANG = const.physical_constants["Bohr radius"][0] * 1e10

# ---------- symbolic tests of the transformation and the envelope ----------
x = sp.symbols("x", real=True)
Jx = sp.Function("J", positive=True)(x)
phi_x = sp.Function("phi")(x)
half = sp.Rational(1, 2)
direct = -sp.diff(sp.diff(phi_x * Jx**(-half), x) / Jx, x) / Jx
extra = 3*sp.diff(Jx, x)**2/(4*Jx**4) - sp.diff(Jx, x, 2)/(2*Jx**3)
mapped = Jx**(-half) * (-sp.diff(phi_x/Jx, x, 2)/Jx + extra*phi_x)
assert sp.expand(direct - mapped) == 0

rs = sp.symbols("r", positive=True)
ps = sp.Function("p", positive=True)(rs)
Jr = sp.pi / ps
J1 = Jr * sp.diff(Jr, rs)
J2 = Jr * sp.diff(J1, rs)
Qs = ps**2
extra_r = sp.diff(Qs, rs, 2)/(4*Qs) - 5*sp.diff(Qs, rs)**2/(16*Qs**2)
assert sp.expand(3*J1**2/(4*Jr**4) - J2/(2*Jr**3) - extra_r) == 0

cs, ss = sp.symbols("c s", positive=True)
gap = cs*(ss**6/rs**12 - 1/rs**6) + cs/(rs**6 + ss**6)
gap_closed = cs*ss**12/(rs**12*(rs**6 + ss**6))
assert sp.expand(sp.numer(sp.together(gap - gap_closed))) == 0

# ---------- model parameters ----------
mass_u, depth_ev, re_ang = 50.0, 0.1, 4.0
rmin_ang, rmax_ang, floor_ev = 3.2, 3000.0, 1e-6
mu = mass_u * const.atomic_mass / const.electron_mass
depth = depth_ev / EV
r_e = re_ang / ANG
r_min, r_max = rmin_ang / ANG, rmax_ang / ANG
sigma = r_e / 2**(1/6)
c6 = 2 * depth * r_e**6
tail_strength = math.sqrt(2 * mu * c6)
tail_length = math.sqrt(tail_strength)


def potential(r):
    return c6 * (sigma**6 / r**12 - 1 / r**6)


def p_env(r, floor):
    return np.sqrt(2 * mu * (floor + c6 / (r**6 + sigma**6)))


def extra_potential(r, floor):
    f = r**6 + sigma**6
    q = 2 * mu * (floor + c6 / f)
    q1 = -2 * mu * c6 * 6 * r**5 / f**2
    q2 = 2 * mu * c6 * (72 * r**10 / f**3 - 30 * r**4 / f**2)
    return (q2 / (4*q) - 5 * q1**2 / (16 * q**2)) / (2 * mu)


def area_in_cells(floor):
    """Phase-space area divided by 2 pi, by quadrature in log(r)."""
    return quad(lambda t: p_env(math.exp(t), floor) * math.exp(t) / math.pi,
                math.log(r_min), math.log(r_max),
                epsabs=1e-10, epsrel=1e-11, limit=400)[0]


nodes, weights = np.polynomial.legendre.leggauss(24)


def make_grid(fraction, floor):
    """Points separated by equal phase; Newton steps with local quadrature."""
    cells = area_in_cells(floor)
    n = math.ceil(cells / fraction)
    h = cells / n
    r = np.empty(n + 1)
    r[0] = r_min
    for j in range(n):
        left = r[j]
        right = left + math.pi * h / p_env(left, floor)
        for _ in range(20):
            width = 0.5 * (right - left)
            phase = width * np.dot(
                weights, p_env(left + width * (nodes + 1), floor))
            change = (math.pi * h - phase) / p_env(right, floor)
            right += change
            if abs(change) < 1e-13 * right:
                break
        r[j + 1] = right
    # the count from the area must bring the last point to the outer end
    assert abs(r[-1] / r_max - 1) < 1e-8
    return r, h


def sine_kinetic(n, h):
    """Matrix of -d^2/dx^2 on the n-1 inner points of n intervals."""
    m = np.arange(1, n)
    s = math.sqrt(2 / n) * np.sin(math.pi * np.outer(m, m) / n)
    return (s * (math.pi * m / (n * h))**2) @ s.T


def periodic_kinetic(n, h):
    k = 2 * math.pi * np.fft.fftfreq(n, h)
    mat = np.fft.ifft(k[:, None]**2 * np.fft.fft(np.eye(n), axis=0), axis=0)
    return 0.5 * (mat.real + mat.real.T)


def solve_mapped(fraction, floor, periodic=False):
    r, h = make_grid(fraction, floor)
    n = len(r) - 1
    if periodic:
        pts, kin = r[:-1], periodic_kinetic(n, h)
    else:
        pts, kin = r[1:-1], sine_kinetic(n, h)
    jac = math.pi / p_env(pts, floor)
    pencil = kin / (2 * mu)
    pencil[np.diag_indices_from(pencil)] += jac**2 * (
        potential(pts) + extra_potential(pts, floor))
    energy = eigh(pencil / np.outer(jac, jac), eigvals_only=True)
    return {"n": n, "h": h, "r": pts, "jac": jac, "pencil": pencil,
            "energy": energy}


def refined_level(sol, v):
    """Inverse iteration on the evenly scaled pencil removes roundoff."""
    w = sol["jac"]**2
    chi = np.random.default_rng(1).normal(size=len(w)) / sol["jac"]
    factors = lu_factor(sol["pencil"] - np.diag(sol["energy"][v] * w))
    for _ in range(4):
        chi = lu_solve(factors, w * chi)
        chi /= math.sqrt(np.dot(w, chi**2))
    return chi @ sol["pencil"] @ chi, chi


# ---------- independent road: Pruefer phase in r, without any mapping -------
def node_function(energies):
    """Equals v at level v; rises with energy. tan(theta) = S psi/psi'.

    All energies of the array are integrated together.
    """
    floor_scale = 0.01

    def slope(r, theta):
        scale = tail_strength / r**3 + floor_scale
        dscale = -3 * tail_strength / r**4
        q = 2 * mu * (energies - potential(r))
        s, c = np.sin(theta), np.cos(theta)
        return scale*c*c + q/scale*s*s + dscale/scale*s*c

    start, end = 3.0 / ANG, 4500.0 / ANG
    kappa = np.sqrt(-2 * mu * energies)
    scale_end = tail_strength / end**3 + floor_scale
    angle_end = math.pi - np.arctan(scale_end / kappa)
    opts = dict(method="DOP853", rtol=1e-12, atol=1e-12)
    inner = solve_ivp(slope, (start, r_e), np.zeros(len(energies)), **opts)
    outer = solve_ivp(slope, (end, r_e), angle_end, **opts)
    assert inner.success and outer.success
    return (inner.y[:, -1] - outer.y[:, -1]) / math.pi


def value_at_zero(f, y):
    """Polynomial through the points (f, y), taken at f = 0."""
    total = 0.0
    for i in range(len(f)):
        others = np.delete(f, i)
        total += y[i] * np.prod(-others / (f[i] - others))
    return total


# ---------- main grid and near-threshold levels by both roads ----------
floor = floor_ev / EV
fine = solve_mapped(0.25, floor)
n_bound = int(np.sum(fine["energy"] < 0))
top = n_bound - 1
top_levels = (top, top - 1, top - 2)
grid_value = {}
for v in top_levels:
    grid_value[v], chi = refined_level(fine, v)
    if v == top:
        mean_r = np.dot(fine["jac"]**2 * chi**2, fine["r"])

factors_tried = 1 + np.linspace(-0.02, 0.02, 5)
trial = np.concatenate([grid_value[v] * factors_tried for v in top_levels]
                       + [np.array([-1e-15])])
node_values = node_function(trial)
nodes_at_threshold = node_values[-1]
assert n_bound == math.floor(nodes_at_threshold) + 1

reference = {}
for i, v in enumerate(top_levels):
    part = slice(5*i, 5*i + 5)
    miss = node_values[part] - v
    assert miss.min() < 0 < miss.max()      # the level lies in the bracket
    reference[v] = value_at_zero(miss, trial[part])
    assert abs(grid_value[v] / reference[v] - 1) < 1e-5

phase_closed = tail_strength * beta_function(1/3, 1.5) / (6 * sigma**2)
phase_direct = quad(lambda r: math.sqrt(max(0.0, -2*mu*potential(r))),
                    sigma, np.inf, limit=400)[0]
assert abs(phase_direct / phase_closed - 1) < 1e-6
assert math.floor(phase_closed / math.pi - 5/8) + 1 == n_bound

periodic = solve_mapped(0.25, floor, periodic=True)
periodic_top = refined_level(periodic, top)[0]
assert abs(periodic_top / reference[top] - 1) < 1e-5

# ---------- deeper levels against an ordinary uniform grid ----------
box = 30.0 / ANG - r_min
n_box = math.ceil(box * math.sqrt(2 * mu * depth) / (0.5 * math.pi))
h_box = box / n_box
r_box = r_min + h_box * np.arange(1, n_box)
uniform = eigh(sine_kinetic(n_box, h_box) / (2*mu)
               + np.diag(potential(r_box)), eigvals_only=True)
deep_levels = (0, 20, 40)
for v in deep_levels:
    assert abs(fine["energy"][v] / uniform[v] - 1) < 1e-6

# ---------- scan in the sampling fraction ----------
deep = 20
scan = []
for fraction in (1.2, 1.0, 0.8, 0.65, 0.5, 0.35, 0.25):
    sol = fine if fraction == 0.25 else solve_mapped(fraction, floor)
    errors = [abs(refined_level(sol, v)[0] / reference[v] - 1)
              for v in (top, top - 2)]
    errors.append(abs(sol["energy"][deep] / uniform[deep] - 1))
    scan.append((fraction, sol["n"], *errors))
by_fraction = {row[0]: row for row in scan}
worst = {row[0]: max(row[2:4]) for row in scan}
# too few points: both near-threshold levels are lost
assert min(by_fraction[1.2][2:4]) > 0.1
# finer sampling brings them in; the deep level is accurate much earlier
assert worst[0.5] > worst[0.35] > worst[0.25]
assert worst[0.25] < 1e-5
assert by_fraction[0.5][4] < 1e-5

# ---------- scan in the floor energy at fixed sampling fraction ----------
floor_scan = []
for trial_ev in (1e-8, 1e-7, 1e-6, 1e-5):
    if trial_ev == floor_ev:
        n_points, err = by_fraction[0.5][1:3]
    else:
        sol = solve_mapped(0.5, trial_ev / EV)
        n_points = sol["n"]
        err = abs(refined_level(sol, top)[0] / reference[top] - 1)
    floor_scan.append((trial_ev, n_points, err))
# the highest floor must cut the error of the highest level at least tenfold
assert floor_scan[3][2] < 0.1 * floor_scan[2][2]
assert floor_scan[3][2] < 0.1 * floor_scan[0][2]

# ---------- point counts ----------
cells = area_in_cells(floor)
cells_well = quad(lambda r: p_env(r, 0.0) / math.pi, r_min, np.inf,
                  limit=400)[0]
cells_floor = math.sqrt(2 * mu * floor) * (r_max - r_min) / math.pi
cells_uniform = math.sqrt(2 * mu * depth) * (r_max - r_min) / math.pi

# ---------- printed values ----------
print(f"reduced mass                      {mass_u:.1f} u")
print(f"well depth D                      {depth_ev:.3f} eV")
print(f"minimum r_e                       {re_ang:.3f} angstrom")
print(f"zero of potential sigma           {sigma*ANG:.4f} angstrom")
print(f"C6                                {c6*EV*ANG**6:.2f} eV angstrom^6")
print(f"tail length (2 mu C6)^(1/4)       {tail_length*ANG:.3f} angstrom")
print(f"grid ends                         {rmin_ang} to {rmax_ang} angstrom")
print(f"floor energy                      {floor_ev:.1e} eV")
print(f"threshold phase Phi/pi            {phase_closed/math.pi:.4f}")
print(f"node function at threshold        {nodes_at_threshold:.4f}")
print(f"number of bound levels            {n_bound}")
print(f"area/(2 pi), whole grid           {cells:.3f}")
print(f"  well part, zero floor, no end   {cells_well:.3f}")
print(f"  floor part                      {cells_floor:.3f}")
print(f"area/(2 pi), uniform-grid box     {cells_uniform:.1f}")
print(f"intervals at beta 0.25, mapped    {fine['n']}")
print(f"intervals at beta 0.25, uniform   {math.ceil(cells_uniform/0.25)}")
for place in (re_ang, 20.0, 100.0, rmax_ang):
    step = fine["h"] * math.pi / p_env(place / ANG, floor) * ANG
    print(f"step at {place:6.1f} angstrom, beta 0.25  {step:.5f} angstrom")
for v in top_levels:
    print(f"E(v={v}) mapped grid              {grid_value[v]*EV:.7e} eV")
    print(f"E(v={v}) phase integration        {reference[v]*EV:.7e} eV")
print(f"E(v={top}) mapped grid              {grid_value[top]:.7e} hartree")
print(f"E(v={top}) periodic Fourier         {periodic_top*EV:.7e} eV")
print(f"mean distance in v={top}            {mean_r*ANG:.3f} angstrom")
for v in deep_levels:
    print(f"E(v={v}) mapped, uniform  {fine['energy'][v]*EV:.9e} "
          f"{uniform[v]*EV:.9e} eV")
print(f"beta, intervals, relative errors of v={top}, {top-2}, {deep}:")
for fraction, n, err_top, err_low, err_deep in scan:
    print(f"  {fraction:.2f}  {n:5d}  {err_top:.2e}  {err_low:.2e}  "
          f"{err_deep:.2e}")
print(f"floor (eV), intervals, relative error of v={top}, beta 0.5:")
for trial_ev, n, err in floor_scan:
    print(f"  {trial_ev:.0e}  {n:5d}  {err:.2e}")
print("success")
```

Output:

```
reduced mass                      50.0 u
well depth D                      0.100 eV
minimum r_e                       4.000 angstrom
zero of potential sigma           3.5636 angstrom
C6                                819.20 eV angstrom^6
tail length (2 mu C6)^(1/4)       66.535 angstrom
grid ends                         3.2 to 3000.0 angstrom
floor energy                      1.0e-06 eV
threshold phase Phi/pi            46.6764
node function at threshold        46.0611
number of bound levels            47
area/(2 pi), whole grid           204.816
  well part, zero floor, no end   59.066
  floor part                      147.541
area/(2 pi), uniform-grid box     46656.4
intervals at beta 0.25, mapped    820
intervals at beta 0.25, uniform   186626
step at    4.0 angstrom, beta 0.25  0.01389 angstrom
step at   20.0 angstrom, beta 0.25  1.36572 angstrom
step at  100.0 angstrom, beta 0.25  5.07129 angstrom
step at 3000.0 angstrom, beta 0.25  5.07336 angstrom
E(v=46) mapped grid              -1.2275304e-09 eV
E(v=46) phase integration        -1.2275300e-09 eV
E(v=45) mapped grid              -1.7106834e-06 eV
E(v=45) phase integration        -1.7106833e-06 eV
E(v=44) mapped grid              -1.1055823e-05 eV
E(v=44) phase integration        -1.1055823e-05 eV
E(v=46) mapped grid              -4.5110909e-11 hartree
E(v=46) periodic Fourier         -1.2275304e-09 eV
mean distance in v=46            134.315 angstrom
E(v=0) mapped, uniform  -9.696056367e-02 -9.696056367e-02 eV
E(v=20) mapped, uniform  -1.866483557e-02 -1.866483557e-02 eV
E(v=40) mapped, uniform  -2.539737905e-04 -2.539737905e-04 eV
beta, intervals, relative errors of v=46, 44, 20:
  1.20    171  2.38e+00  1.00e+00  3.93e-02
  1.00    205  1.03e+00  1.30e-02  8.32e-06
  0.80    257  8.84e-01  4.35e-06  1.04e-14
  0.65    316  1.50e-01  3.18e-04  9.21e-15
  0.50    410  3.21e-02  1.95e-06  9.77e-15
  0.35    586  1.44e-04  2.47e-08  9.66e-15
  0.25    820  3.22e-07  1.21e-11  7.22e-15
floor (eV), intervals, relative error of v=46, beta 0.5:
  1e-08    147  1.04e+00
  1e-07    210  6.29e-01
  1e-06    410  3.21e-02
  1e-05   1044  9.02e-06
success
```
